# Conjugate gradients: finite termination and the Polak-Ribiere restart: verification in Python

```python
"""Conjugate gradients (CG): finite termination and automatic restart.

Results under test:
(a) On a quadratic energy, CG with exact line searches ends in as many steps
    as there are distinct nonzero Hessian eigenvalues present in the gradient.
(b) On an anharmonic energy, the Polak-Ribiere (PR) direction is conjugate to
    the previous one through the mean Hessian of the last step. Its angle to
    the downhill direction is therefore bounded. Fletcher-Reeves (FR) keeps
    a bad angle through any step that leaves |g| nearly unchanged, so the
    angle can stay bad while |g| falls slowly over many steps.

Symbols: g gradient, d search direction, alpha step factor, beta mixing factor,
theta angle between d and -g, t = tan(theta) of a deliberately bad start.
System: 13 Lennard-Jones atoms, reduced units epsilon = sigma = 1.
"""
import numpy as np
from scipy.optimize import brentq

norm = np.linalg.norm
rng = np.random.default_rng(7)
N_ATOMS = 13
DIAGONAL = np.arange(N_ATOMS)


def pair_data(x):
    atoms = x.reshape(N_ATOMS, 3)
    diff = atoms[:, None, :] - atoms[None, :, :]
    r2 = np.einsum('ijk,ijk->ij', diff, diff)
    r2[DIAGONAL, DIAGONAL] = np.inf
    return diff, 1.0 / r2


def energy(x):
    inv6 = pair_data(x)[1]**3
    return 2.0 * np.sum(inv6**2 - inv6)      # each pair occurs twice


def gradient(x):
    diff, inv2 = pair_data(x)
    inv6 = inv2**3
    weight = 4.0 * (-12.0 * inv6**2 + 6.0 * inv6) * inv2
    return np.einsum('ij,ijk->ik', weight, diff).ravel()


def hessian(x):
    atoms = x.reshape(N_ATOMS, 3)
    H = np.zeros((3 * N_ATOMS, 3 * N_ATOMS))
    for i in range(N_ATOMS):
        for j in range(i):
            v = atoms[i] - atoms[j]
            r = norm(v)
            n = v / r
            first_over_r = 4.0 * (-12.0 * r**-14 + 6.0 * r**-8)
            second = 4.0 * (156.0 * r**-14 - 42.0 * r**-8)
            K = (second - first_over_r) * np.outer(n, n)
            K += first_over_r * np.eye(3)
            a, b = slice(3*i, 3*i + 3), slice(3*j, 3*j + 3)
            H[a, a] += K
            H[b, b] += K
            H[a, b] -= K
            H[b, a] -= K
    return H


# ---- icosahedral minimum: symmetry leaves only the overall scale free
golden = (1.0 + np.sqrt(5.0)) / 2.0
points = [(0.0, 0.0, 0.0)]
for s1 in (1.0, -1.0):
    for s2 in (1.0, -1.0):
        a, b = s1, s2 * golden
        points += [(0.0, a, b), (a, b, 0.0), (b, 0.0, a)]
shape = np.array(points).ravel()
inv6_shape = pair_data(shape)[1]**3
scale = (2.0 * np.sum(inv6_shape**2) / np.sum(inv6_shape))**(1.0 / 6.0)
x_min = scale * shape
e_min = energy(x_min)
assert norm(gradient(x_min)) < 1e-10

# ---- derivatives against finite differences at a distorted geometry
x_test = x_min + 0.03 * rng.standard_normal(x_min.size)
v = rng.standard_normal(x_min.size)
h = 1e-5
fd_slope = (energy(x_test + h*v) - energy(x_test - h*v)) / (2*h)
assert abs(fd_slope - gradient(x_test) @ v) < 1e-5 * norm(gradient(x_test))
fd_Hv = (gradient(x_test + h*v) - gradient(x_test - h*v)) / (2*h)
assert norm(fd_Hv - hessian(x_test) @ v) < 1e-5 * norm(fd_Hv)

# ---- distinct eigenvalues of the harmonic model
H0 = hessian(x_min)
values, vectors = np.linalg.eigh(H0)
is_vibration = values > 1e-6 * values[-1]
assert np.all(np.abs(values[~is_vibration]) < 1e-9 * values[-1])
vib = values[is_vibration]
vib_vectors = vectors[:, is_vibration]
breaks = np.where(np.diff(vib) > 1e-6 * vib[-1])[0] + 1
groups = np.split(np.arange(vib.size), breaks)
n_distinct = len(groups)


def quadratic_cg(H, x, steps):
    """CG on x.H.x/2; returns relative gradients, energies, both betas."""
    g = H @ x
    d = -g
    g_start = norm(g)
    residuals, energies, betas = [1.0], [0.5 * x @ H @ x], []
    for _ in range(steps):
        alpha = -(g @ d) / (d @ H @ d)
        x = x + alpha * d
        g_new = H @ x
        fr = (g_new @ g_new) / (g @ g)
        pr = g_new @ (g_new - g) / (g @ g)
        betas.append((fr, pr))
        d = -g_new + fr * d
        g = g_new
        residuals.append(norm(g) / g_start)
        energies.append(0.5 * x @ H @ x)
    return np.array(residuals), np.array(energies), np.array(betas)


def steps_needed(residuals):
    return int(np.argmax(residuals < 1e-9))   # rounding replaces exact zero


start = rng.standard_normal(x_min.size)
residuals, energies, betas = quadratic_cg(H0, start, n_distinct)
assert residuals[-1] < 1e-9
generic_steps = steps_needed(residuals)
assert generic_steps == n_distinct
beta_gap = np.max(np.abs(betas[:-1, 0] - betas[:-1, 1]))
assert beta_gap < 1e-8

# CG energies against direct minimization over polynomials with p(0) = 1
xi = vib_vectors.T @ start
row_weight = np.sqrt(vib) * xi
for k in range(1, 5):
    powers = np.array([(vib / vib[-1])**j for j in range(1, k + 1)]).T
    A = row_weight[:, None] * powers
    coef = np.linalg.lstsq(A, -row_weight, rcond=None)[0]
    best = 0.5 * np.sum((row_weight + A @ coef)**2)
    assert abs(best - energies[k]) < 1e-7 * best

# a start that contains only three of the eigenspaces
chosen = [groups[0], groups[n_distinct // 2], groups[-1]]
partial = sum(vib_vectors[:, q] @ rng.standard_normal(len(q)) for q in chosen)
partial_res = quadratic_cg(H0, partial, 3)[0]
assert partial_res[-1] < 1e-9
partial_steps = steps_needed(partial_res)
assert partial_steps == len(chosen)

# ---- bound on |d||Hd|/(d.Hd) from the extreme eigenvalues
low, high = vib[0], vib[-1]
secant_bound = (low + high) / (2.0 * np.sqrt(low * high))
for _ in range(2000):
    c = rng.standard_normal(vib.size) * vib**rng.uniform(-2, 2)
    assert norm(c) * norm(vib*c) / (c @ (vib*c)) <= secant_bound * (1 + 1e-12)
c = np.zeros(vib.size)
c[0], c[-1] = np.sqrt(high), np.sqrt(low)
attained = norm(c) * norm(vib*c) / (c @ (vib*c))
assert abs(attained - secant_bound) < 1e-10 * secant_bound


# ---- minimizers on the full anharmonic energy
def exact_search(x, d, guess):
    """Step factor at which the slope along d vanishes."""
    def slope(alpha):
        return gradient(x + alpha * d) @ d
    assert slope(0.0) < 0.0
    upper = min(2.0 * guess, 0.05 / np.max(np.abs(d)))
    while slope(upper) < 0.0:
        upper *= 1.6
    return brentq(slope, 0.0, upper, xtol=1e-15 * upper, rtol=1e-13)


def mixing(rule, g_new, g):
    if rule == 'SD':
        return 0.0
    change = g_new - g if rule == 'PR' else g_new
    return (g_new @ change) / (g @ g)


TOLERANCE = 1e-6


def minimize(x, rule, d=None, cap=20000):
    g = gradient(x)
    d = -g if d is None else d
    alpha = 0.002
    sizes, cosines = [], []
    for step in range(cap):
        sizes.append(norm(g))
        cosines.append(-(g @ d) / (norm(g) * norm(d)))
        if sizes[-1] < TOLERANCE:
            assert abs(energy(x) - e_min) < 1e-9   # same minimum every time
            return step, np.array(sizes), np.array(cosines)
        alpha = exact_search(x, d, alpha)
        x = x + alpha * d
        g_new = gradient(x)
        d = -g_new + mixing(rule, g_new, g) * d
        g = g_new
    raise AssertionError('no convergence within the cap')


def degrees(cosine):
    return np.degrees(np.arccos(np.clip(cosine, -1.0, 1.0)))


N_STARTS = 12
comparison = []
for amplitude in (0.01, 0.05):
    starts = [x_min + amplitude * rng.standard_normal(x_min.size)
              for _ in range(N_STARTS)]
    counts, worst = {}, {}
    for rule in ('SD', 'FR', 'PR'):
        runs = [minimize(x, rule) for x in starts]
        counts[rule] = np.array([run[0] for run in runs])
        worst[rule] = max(degrees(np.min(run[2])) for run in runs)
    comparison.append((amplitude, counts, worst))

# ---- deliberately bad first direction with tan(theta) = t
x_bad = x_min + 0.02 * rng.standard_normal(x_min.size)
g_bad = gradient(x_bad)
side = vib_vectors @ rng.standard_normal(vib.size)
side -= (side @ g_bad) / (g_bad @ g_bad) * g_bad
side /= norm(side)
nodes, weights = np.polynomial.legendre.leggauss(12)


def bad_direction(t):
    return -g_bad + t * norm(g_bad) * side


one_step = []
for t in (5.0, 20.0, 80.0):
    d0 = bad_direction(t)
    alpha = exact_search(x_bad, d0, 0.002)
    g1 = gradient(x_bad + alpha * d0)
    H_mean = sum(0.5 * w * hessian(x_bad + 0.5 * (s + 1) * alpha * d0)
                 for s, w in zip(nodes, weights))
    Hd = H_mean @ d0
    assert norm(g1 - g_bad - alpha * Hd) < 1e-8 * norm(g1 - g_bad)
    S = norm(d0) * norm(Hd) / (d0 @ Hd)
    row = {'t': t, 'S': S, 'ratio': norm(g1) / norm(g_bad)}
    for rule in ('FR', 'PR'):
        beta = mixing(rule, g1, g_bad)
        d1 = -g1 + beta * d0
        cosine = -(g1 @ d1) / (norm(g1) * norm(d1))
        overlap = (d1 @ Hd) / (norm(d1) * norm(Hd))
        row[rule] = (beta, degrees(cosine), overlap)
        tangent = np.sqrt(1.0 / cosine**2 - 1.0)
        if rule == 'PR':
            assert tangent <= S * (1 + 1e-7)
            assert abs(overlap) < 1e-7
        else:
            predicted = row['ratio'] * np.sqrt(1.0 + t**2)
            assert abs(tangent - predicted) < 1e-6 * predicted
            assert abs(overlap) > 1e-3
    one_step.append(row)

t_run = 20.0
fr_steps, fr_sizes, fr_cos = minimize(x_bad, 'FR', bad_direction(t_run))
pr_steps, pr_sizes, pr_cos = minimize(x_bad, 'PR', bad_direction(t_run))
assert pr_steps < fr_steps
n_check = min(50, len(fr_sizes))
memory = t_run**2 / fr_sizes[0]**2 + np.cumsum(1.0 / fr_sizes**2)
sec_predicted = fr_sizes * np.sqrt(memory)
assert np.allclose(1.0 / fr_cos[:n_check], sec_predicted[:n_check], rtol=1e-6)

# ---- output
print(f"Atoms {N_ATOMS}, coordinates {x_min.size}, vibrations {vib.size}")
print(f"Centre-shell distance: {norm(x_min[3:6]):.6f} sigma")
print(f"Energy of the minimum: {e_min:.6f} epsilon")
print(f"Distinct nonzero Hessian eigenvalues: {n_distinct}")
print("Eigenvalue (epsilon/sigma^2), degeneracy:")
for q in groups:
    print(f"  {np.mean(vib[q]):10.4f}  {len(q)}")
print("Harmonic CG: step, |g|/|g0|:")
for k, value in enumerate(residuals):
    print(f"  {k}  {value:.2e}")
print(f"Harmonic steps, generic start: {generic_steps}")
print(f"Harmonic steps, three eigenspaces: {partial_steps}")
print(f"Largest |beta_FR - beta_PR|, harmonic: {beta_gap:.1e}")
print(f"Condition number of the vibrations: {high / low:.4f}")
print(f"Harmonic bound on tan(theta) for PR: {secant_bound:.4f}, "
      f"angle {np.degrees(np.arctan(secant_bound)):.2f} deg")
print(f"Anharmonic runs: {N_STARTS} starts, stop at |g| < {TOLERANCE:.0e} "
      "epsilon/sigma")
for amplitude, counts, worst in comparison:
    print(f"Distortion {amplitude:.2f} sigma per coordinate (rms):")
    for rule in ('SD', 'FR', 'PR'):
        n = counts[rule]
        print(f"  {rule}: mean steps {n.mean():.1f}, range {n.min()}-{n.max()}"
              f", largest angle {worst[rule]:.2f} deg")
    fewer = np.sum(counts['PR'] < counts['FR'])
    equal = np.sum(counts['PR'] == counts['FR'])
    print(f"  PR fewer steps than FR in {fewer}, equal in {equal} starts")
print(f"Bad first direction: |g0| = {norm(g_bad):.4f} epsilon/sigma")
for row in one_step:
    print(f"t = {row['t']:.0f}: first angle "
          f"{np.degrees(np.arctan(row['t'])):.2f} deg, "
          f"|g1|/|g0| = {row['ratio']:.5f}, S = {row['S']:.4f}")
    for rule in ('FR', 'PR'):
        beta, angle, overlap = row[rule]
        print(f"  {rule}: beta {beta:.5f}, next angle {angle:.2f} deg, "
              f"conjugacy cosine {overlap:.1e}")
print(f"Full runs from t = {t_run:.0f}: steps FR {fr_steps}, PR {pr_steps}")
for k in (0, 1, 2, 4, 8):
    print(f"  step {k}: angle FR {degrees(fr_cos[k]):.2f} deg, "
          f"PR {degrees(pr_cos[k]):.2f} deg")
print("finished without a failed check")
```

It prints:

```
Atoms 13, coordinates 39, vibrations 33
Centre-shell distance: 1.081838 sigma
Energy of the minimum: -44.326801 epsilon
Distinct nonzero Hessian eigenvalues: 9
Eigenvalue (epsilon/sigma^2), degeneracy:
     42.6541  5
     77.5272  4
     89.6855  5
     95.8113  3
    146.2193  4
    148.1573  3
    196.1379  5
    227.2443  1
    592.7398  3
Harmonic CG: step, |g|/|g0|:
  0  1.00e+00
  1  4.40e-01
  2  1.51e-01
  3  6.57e-02
  4  3.19e-02
  5  1.40e-02
  6  2.06e-03
  7  1.46e-04
  8  3.18e-05
  9  6.07e-12
Harmonic steps, generic start: 9
Harmonic steps, three eigenspaces: 3
Largest |beta_FR - beta_PR|, harmonic: 7.1e-14
Condition number of the vibrations: 13.8964
Harmonic bound on tan(theta) for PR: 1.9980, angle 63.41 deg
Anharmonic runs: 12 starts, stop at |g| < 1e-06 epsilon/sigma
Distortion 0.01 sigma per coordinate (rms):
  SD: mean steps 91.1, range 79-99, largest angle 0.00 deg
  FR: mean steps 24.0, range 22-26, largest angle 51.51 deg
  PR: mean steps 23.9, range 22-26, largest angle 53.62 deg
  PR fewer steps than FR in 5, equal in 5 starts
Distortion 0.05 sigma per coordinate (rms):
  SD: mean steps 108.2, range 85-115, largest angle 0.00 deg
  FR: mean steps 40.9, range 32-50, largest angle 53.81 deg
  PR: mean steps 31.8, range 28-34, largest angle 52.27 deg
  PR fewer steps than FR in 12, equal in 0 starts
Bad first direction: |g0| = 16.4505 epsilon/sigma
t = 5: first angle 78.69 deg, |g1|/|g0| = 1.00065, S = 1.4559
  FR: beta 1.00129, next angle 78.91 deg, conjugacy cosine 6.5e-01
  PR: beta 0.04141, next angle 11.91 deg, conjugacy cosine 5.6e-15
t = 20: first angle 87.14 deg, |g1|/|g0| = 1.00606, S = 1.5012
  FR: beta 1.01216, next angle 87.16 deg, conjugacy cosine 6.6e-01
  PR: beta 0.00889, next angle 10.03 deg, conjugacy cosine -1.3e-14
t = 80: first angle 89.28 deg, |g1|/|g0| = 1.00184, S = 1.5094
  FR: beta 1.00368, next angle 89.29 deg, conjugacy cosine 6.6e-01
  PR: beta 0.00202, next angle 9.15 deg, conjugacy cosine 4.2e-14
Full runs from t = 20: steps FR 12499, PR 29
  step 0: angle FR 87.14 deg, PR 87.14 deg
  step 1: angle FR 87.16 deg, PR 10.03 deg
  step 2: angle FR 87.18 deg, PR 33.51 deg
  step 4: angle FR 87.23 deg, PR 38.08 deg
  step 8: angle FR 87.30 deg, PR 36.49 deg
finished without a failed check
```
